# Oxide band offsets from double macroscopic averaging with two lattice periods

**Result.** Let oxides A and B, with layer periods \(L_A\) and \(L_B\) along the normal \(z\), meet at a planar interface. Let \(U(z)\) be the electrostatic potential energy of an electron, averaged over planes parallel to the interface. Average it again over two windows, one per period:

\[
U_2(z)=\frac{1}{L_AL_B}\int_{-L_A/2}^{L_A/2}\!ds\int_{-L_B/2}^{L_B/2}\!dt\;U(z+s+t).
\]

Far from a field-free interface \(U_2\) is flat, with values \(P_A\) and \(P_B\). If \(E_v\) and \(E_c\) are the bulk band edges, each measured from the mean electrostatic energy of its own bulk cell, the offsets are

\[
\Delta E_v=E_v^B-E_v^A+\Delta U,\qquad \Delta E_c=E_c^B-E_c^A+\Delta U,\qquad \Delta U=P_B-P_A .
\]

A positive offset means that the edge lies higher in B. The bulk and interface calculations must use the same strain, ionic potentials and mean-field theory.

## Two cosines and a step

The smallest case with two periods is

\[
U(z)=\begin{cases}P_A+a\cos(2\pi z/L_A), & z<0\\ P_B+b\cos(2\pi z/L_B), & z>0.\end{cases}
\]

We want \(P_B-P_A\), which the oscillations hide. Average one cosine of wavenumber \(q\) over a window of width \(w\):

\[
\frac1w\int_{-w/2}^{w/2}\cos[q(z+s)]\,ds=\frac{\sin(qz+qw/2)-\sin(qz-qw/2)}{qw}.
\]

The difference of sines equals \(2\cos(qz)\sin(qw/2)\), so the average is

\[
S(qw/2)\cos(qz),\qquad S(x)=\frac{\sin x}{x}.
\]

The window keeps the cosine and multiplies its amplitude by \(S\).

In A, \(q=2\pi/L_A\). The window \(w=L_A\) gives \(S(\pi)=0\), and \(P_A\) remains. In B the same window gives \(S(\pi L_A/L_B)\), which is not zero in general. Take \(L_A=0.30\) nm and \(L_B=0.25\) nm:

\[
S(1.2\pi)=\frac{\sin 216^\circ}{1.2\pi}=-0.156 .
\]

If the peak-to-peak swing in B is 0.783 eV, as in the slab computed below, a ripple of \(0.156\times0.783=0.122\) eV survives. The second window, \(w=L_B\), multiplies it by \(S(\pi)=0\).

Together the windows reach \((L_A+L_B)/2=0.275\) nm to either side. Beyond that distance from the step, \(U_2\) is \(P_A\) or \(P_B\). Nearer, it mixes the two materials, so the smooth rise of \(U_2\) is not the shape of the physical interface.

## Any periodic potential

In a bulk-like region write \(U(z)=\sum_G U_Ge^{iGz}\). Each window acts on each harmonic as above, so

\[
U_2(z)=\sum_G U_G\,S(GL_A/2)\,S(GL_B/2)\,e^{iGz}.
\]

In A, \(G=2\pi m/L_A\) with integer \(m\). For \(m\neq0\) the first factor is \(S(\pi m)=0\); for \(m=0\) both factors are 1. The second factor does the same work in B. In a periodic supercell the average is therefore a multiplication in Fourier space, and the windows need not fit a whole number of grid points.

**A wrong period.** Suppose that the first window is \(L_A(1+\delta)\), perhaps because the layers relaxed. For the first harmonic in A,

\[
S(\pi+\pi\delta)=\frac{-\sin\pi\delta}{\pi(1+\delta)}\simeq-\delta .
\]

The first harmonic is \(2|U_1|\cos(\dots)\), with swing \(4|U_1|\). The second window contributes \(S(\pi r)\), where \(r=L_B/L_A\). As long as \(m|\delta|\ll1\), harmonic \(m\) keeps approximately the fraction \(|\delta|\,|S(\pi mr)|\), which is also of first order in \(\delta\). When the first harmonic dominates \(U\), the remaining peak-to-peak ripple is, to leading order in \(\delta\),

\[
R\simeq4|U_1|\,|\delta|\,|S(\pi r)| .
\]

If \(r\to0\), then \(S\to1\) and the second window gives no help in A. If the periods are equal, \(S(\pi)=0\): one correct window would suffice, and the second protects against an error in the first. If both windows are then wrong by \(\delta\), the factor is \(\delta^2\).

**Fields and space charge.** Let \(U\) contain a smooth part \(fz+cz^2\). Terms odd in \(s\) or \(t\) average to zero, and the mean of \(s^2\) over a window \(L\) is \(L^2/12\). Hence

\[
fz+cz^2\;\longrightarrow\;fz+cz^2+\frac{c\,(L_A^2+L_B^2)}{12}.
\]

A uniform field survives unchanged. The plateaus become sloping lines, which must be extrapolated to a stated interface plane before they are subtracted. Uniform space charge adds the constant shown.

## The lineup as a dipole

Let \(n(z)\) be the electron number density minus the ionic charge density divided by \(e\). The charge density is \(-en\). Poisson's equation for the potential \(\phi\) reads \(\phi''=en/\varepsilon_0\), and with \(U=-e\phi\),

\[
U''=-\frac{e^2}{\varepsilon_0}\,n .
\]

Averaging over fixed windows commutes with differentiation, so \(U_2''=-e^2n_2/\varepsilon_0\), where \(n_2\) is the doubly averaged \(n\). Integrate by parts between the slab centres \(z_A\) and \(z_B\):

\[
\Delta U=\int_{z_A}^{z_B}U_2'\,dz=\big[zU_2'\big]_{z_A}^{z_B}-\int_{z_A}^{z_B}zU_2''\,dz
=\frac{e^2}{\varepsilon_0}\int_{z_A}^{z_B}z\,n_2\,dz .
\]

The bracket vanishes because \(U_2'=0\) at both centres. For the same reason \(\int n_2\,dz=0\), so the origin of \(z\) does not matter. Surplus electrons on the B side raise the electron energy in B.

This dipole is not purely a transfer of charge across the interface. It also contains the different spreads of electrons around the ions in the two bulks.

## Why the bulk edges can be added

Write the one-electron potential as \(V=U+W\), where \(W\) holds exchange, correlation and short-range ionic terms. In this section \(U\) is the full electrostatic energy, before the average over planes. Suppose that near a slab centre the density has returned to its bulk form and that \(W\) depends on the nearby density and ions. Then \(W=W_{\rm bulk}\) there.

Poisson's equation then gives \(\nabla^2(U-U_{\rm bulk})=0\). A part of this difference that varies in the plane with wavevector \(g\) changes along \(z\) as \(e^{\pm gz}\), so it dies out away from the interfaces. What remains near the centre is a straight line in \(z\). Its slope is the macroscopic field. In a slab that is mirror-symmetric about its centre the slope is zero, which leaves a constant \(C\):

\[
V=V_{\rm bulk}+C .
\]

A constant in the Hamiltonian moves every bulk level by \(C\). Setting the bulk mean of \(U\) to zero, then averaging over planes and over the two windows, gives \(U_2=C\), the plateau. The local valence edges are thus \(E_v^A+P_A\) and \(E_v^B+P_B\), and their difference is the opening formula.

The reference may be changed if it is changed everywhere. With the total potential \(V\) as reference, each plateau rises by the cell mean \(\langle W\rangle\), and each bulk edge measured from \(\langle V\rangle\) falls by the same amount. The offset is unchanged. If edges measured from \(\langle V\rangle\) are combined with electrostatic plateaus, the offset is wrong by \(-(\langle W\rangle_B-\langle W\rangle_A)\).

Edges from a higher level of theory may replace the bulk edges if they are measured from the same electrostatic mean and the lineup is assumed not to change. The second condition is an approximation, because a different theory can give a different density.

## The algorithm

1. Compute each bulk at the strain it has in the junction. Record both edges relative to the mean electrostatic energy.
2. Converge a supercell with two equivalent interfaces, each slab being mirror-symmetric, so that the macroscopic field vanishes at the slab centres.
3. Average \(U\) over planes, then multiply its harmonics by \(S(GL_A/2)S(GL_B/2)\). Use the layer periods inside the slabs.
4. Read \(P_A\) and \(P_B\) at the slab centres. A remaining ripple points to a wrong period or a slab that is too thin; a slope that persists in thicker slabs points to a field.
5. Add the bulk edges and repeat with thicker slabs.

## A self-consistent example

The model varies along \(z\) only. Each layer has an in-plane cell of 0.1225 nm² and holds an ionic sheet of charge \(+2e\), smeared by a Gaussian of width 0.050 nm, and two electrons. It also has an attractive Gaussian well of width 0.030 nm. The electrons move along \(z\) in the Hartree potential, the wells and the local exchange potential \(-(3n_{\rm el}/\pi)^{1/3}\), in atomic units, where \(n_{\rm el}\) is the electron density. Two electrons per layer fill one band, so both edges lie at \(k=\pi/L\). The gap exists only because in-plane motion is left out: in three dimensions a potential that depends on \(z\) alone leaves that motion free and has no gap.

The integrated well strengths, 0.1451 eV nm in A and 0.6699 eV nm in B, were solved for so that the gaps are 3.2 and 6.0 eV. The equations were iterated to self-consistency by matrix diagonalization on a Fourier grid of spacing 0.0125 nm. The junction has 14 layers of A and 12 of B, and its supercell is 7.2 nm long. The results in eV are:

| | A | B |
|---|---:|---:|
| Valence edge from electrostatic mean | −3.249 | −5.400 |
| Conduction edge from the same mean | −0.049 | 0.600 |
| Plateau | −0.193 | 0.274 |

The lineup is \(\Delta U=0.274-(-0.193)=0.467\) eV, or 0.466 eV from the unrounded plateaus. The filtered dipole gives the same value. Then

\[
\Delta E_v=-5.400+3.249+0.466=-1.685\ {\rm eV},
\]
\[
\Delta E_c=0.600+0.049+0.466=1.115\ {\rm eV}.
\]

The gap of A lies inside that of B. Electrons in A meet a barrier of 1.115 eV and holes one of 1.685 eV. The barriers add up to 2.800 eV, the difference of the gaps.

Mixing the references would give a valence offset of \(+0.789\) eV, wrong by 2.474 eV and of the wrong sign. Most of this error comes from the wells. Their cell means are \(-0.6699/0.25=-2.680\) eV in B and \(-0.1451/0.30=-0.484\) eV in A, a difference of \(-2.196\) eV. Exchange supplies the remaining \(-0.278\) eV.

**Reading the ripples.** The electrostatic energy swings by 2.578 eV in the centre of A and by 0.783 eV in B. The A window alone leaves 0.123 eV in B, close to the hand estimate of 0.122 eV. Both windows leave about 0.001 meV or less. If the A window is 1% too long, averaging the bulk potential of A by quadrature leaves 4.87 meV. The leading-order law gives 4.92 meV; the next term of \(S(\pi+\pi\delta)\) reduces it by the fraction \(\delta\), which accounts for the 1% difference.

**The lineup from wavefunctions.** The one-dimensional model offers a route with no averaging. Away from a band edge, a solution in a periodic region is a sum of two Bloch waves that gain \(e^{ikL}\) and \(e^{-ikL}\) over one period. For either wave the values one period ahead and one behind sum to \(2\cos(kL)\) times the local value. Hence

\[
\psi(z+L)+\psi(z-L)=2\cos(kL)\,\psi(z),
\]

with complex \(k\) in a gap. A least-squares fit over one central period gives \(k\). The bulk Hamiltonian at that \(k\) gives the bulk energy, and the supercell energy minus this value is the local shift \(C\). The plateau serves only to select the branch of the complex bands. The highest filled state gives a lineup of 0.4665 eV and the lowest empty state 0.4664 eV.

Raw supercell levels are poor band edges. The lowest empty level lies 0.084 eV above the conduction edge of A, because the electron is confined in a slab \(14\times0.30=4.2\) nm thick. The lineup suffers no such shift: with 6 layers of each material it is 0.4659 eV, lower by about 0.6 meV. The thin cell was sampled at two wavevectors and the thick one at \(k=0\); finer sampling moves neither value by as much as 0.1 meV.

## What the example leaves out

**Interface spacing.** Widening both interfaces by 0.0125 nm, with the bulks held fixed, raises \(\Delta U\) by 0.046 eV. Both signed offsets rise by this amount, so the electron barrier grows to 1.16 eV and the hole barrier falls to 1.64 eV.

**Temperature.** For an oscillator of mass \(M\) and frequency \(\omega\),

\[
\langle u^2\rangle=\frac{\hbar}{2M\omega}\coth\frac{\hbar\omega}{2k_BT}.
\]

With 16 atomic mass units, \(\hbar\omega=50\) meV and 400 K, the rms displacement is 0.0065 nm. Smearing sheets and wells by this amount, at fixed well strengths, and recomputing everything changes \(\Delta E_v\) by \(+0.029\) eV and \(\Delta E_c\) by \(-0.029\) eV relative to static layers. These are shifts in an averaged potential, not the full thermal change of the offsets. Displaced layers also mix the electron states, which shifts the levels at the same order in \(\langle u^2\rangle\). If the layers of this model move independently, that mixing cancels most of the change in the gaps. A thermal correction therefore needs both terms, as well as thermal expansion.

**Correlation.** The Wigner form, \(-0.44/(r_s+7.8)\) hartree per electron with \(r_s\) the electron-spacing radius in bohr, was applied to first order in the bulk edge states. With the lineup fixed it changes \(\Delta E_v\) by \(-0.019\) eV and \(\Delta E_c\) by \(-0.007\) eV. If the density and the lineup are allowed to respond, the changes become \(-0.017\) and \(-0.003\) eV.

**Gate field.** A field of 1 MV/cm is 0.1 V/nm. Between the interface and the centre of the 3.0 nm slab of B it changes the electron energy by \(0.1\times1.5=0.150\) eV. That is B's contribution to the error in the lineup if its plateau is read at the centre without extrapolation. A field in A adds a contribution of its own if A is read in the same way.

**Tunnelling.** In B the lowest empty state decays with the constant \(\kappa=2.172\) nm\(^{-1}\). The exponential factor through 3.0 nm is \(e^{-2\times2.172\times3.0}\simeq2\times10^{-6}\). A current would also require prefactors and the supply of electrons.

## Beside a real gate stack

The gaps are rough values for a TiO2-like channel under a wide-gap gate oxide, but the offsets are not predictions for TiO2. The model has 2 electrons per \(0.1225\times0.30\) nm³, about 54 per nm³, roughly a tenth of the valence density of TiO2. It has no in-plane structure, no d states and no non-local self-energy. In real oxides, semilocal functionals can misplace band edges by an amount of order 1 eV, more than any correction sized above. An electron barrier of 1 eV strongly limits thermal emission into a gate oxide: at 300 K its Boltzmann factor is about \(10^{-17}\). Defects, a strong field or a thin oxide can still open another leakage path.

Many gate oxides are amorphous and have no period \(L_B\). Since \(|S(x)|\le1/|x|\), two windows \(w_1,w_2\) reduce a harmonic \(G\) at least to the fraction \(4/(G^2w_1w_2)\). Longer windows therefore suppress short ripples if the slab is thick enough to contain them. The bound gives no reduction for \(G<2/\sqrt{w_1w_2}\), and disorder also produces such long waves. To reduce their effect, average over a larger interface area and several samples. The bulk edges must come from an amorphous cell of the same density and structure. The remaining scatter between samples is then part of the uncertainty of the offset.

The method fails when no bulk-like centre exists. Examples are a slab thinner than the healing length of its density, or a polar junction whose field drives charge across the gap. In the second case the occupation of the bands has changed, and straight-line extrapolation cannot restore the neutral junction.
